# Ablation threshold from two laser craters with areas in ratio two: test program

```python
"""
Result under test: a Gaussian beam F(r) = F0 exp(-2 r^2/w^2) ablates where
F exceeds a sharp threshold Fth. If the plan area of the crater doubles when
the peak fluence goes from F1 to 2 F1, and the first area is not zero, then
Fth = F1/2.
Symbols: w = 1/e^2 radius, E = pulse energy, F0 = peak fluence, F1 = lower
peak fluence, A = crater area, R = ratio of the two crater areas.
The tests find rims numerically on fluence maps and solve the doubling
condition by root search; the closed forms are then compared with them.
Scaled tests use w = 1 and F1 = 1.
"""
import numpy as np
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import i0e

ANGLES = np.arange(64) * 2 * np.pi / 64
COS, SIN = np.cos(ANGLES), np.sin(ANGLES)
LN2 = np.log(2.0)


def crater_area(profile, threshold):
    """Area where profile(x, y) > threshold, by bisection along rays."""
    if profile(0.0, 0.0) <= threshold:
        return 0.0
    inside = np.zeros(ANGLES.size)
    outside = np.full(ANGLES.size, 10.0)
    for _ in range(60):
        middle = 0.5 * (inside + outside)
        ablated = profile(middle * COS, middle * SIN) > threshold
        inside = np.where(ablated, middle, inside)
        outside = np.where(ablated, outside, middle)
    return np.pi * np.mean(inside**2)


def beam(peak, wx=1.0, wy=1.0):
    return lambda x, y: peak * np.exp(-2 * (x / wx)**2 - 2 * (y / wy)**2)


def super_gaussian(peak, n):
    return lambda x, y: peak * np.exp(-2 * (x * x + y * y)**(n / 2))


def doubling_threshold(low, high, high_factor=1.0, rim_shift=0.0):
    """Threshold for which the observed area of 'high' is twice that of 'low'.
    high_factor scales the threshold met by the second shot; rim_shift is
    added to both radii by the observer."""
    def seen(area):
        return np.pi * (np.sqrt(area / np.pi) + rim_shift)**2

    def mismatch(t):
        return (seen(crater_area(high, high_factor * t))
                - 2 * seen(crater_area(low, t)))
    top = low(0.0, 0.0)
    return brentq(mismatch, 1e-3 * top, top * (1 - 1e-12), xtol=1e-13)


# Main result, from the doubling condition alone
main_ratio = doubling_threshold(beam(1), beam(2))
assert abs(main_ratio - 0.5) < 1e-9

# Uniqueness for a visible first crater, and the excluded cases
scan = np.linspace(0.01, 0.999, 400)
signs = np.sign([crater_area(beam(2), t) - 2 * crater_area(beam(1), t)
                 for t in scan])
assert np.count_nonzero(np.diff(signs)) == 1
assert crater_area(beam(1), 1.5) == 0 and crater_area(beam(2), 1.5) > 0.1
assert crater_area(beam(1), 2.5) == 0 and crater_area(beam(2), 2.5) == 0

# Added area per doubling does not depend on the threshold
for t in (0.1, 0.5, 0.9):
    added = crater_area(beam(2), t) - crater_area(beam(1), t)
    assert abs(added - np.pi * LN2 / 2) < 1e-9

# Elliptical spot, and nonlinear but local energy deposition u = F + 0.7 F^2
ellipse_ratio = doubling_threshold(beam(1, 1, 0.6), beam(2, 1, 0.6))
assert abs(ellipse_ratio - 0.5) < 1e-8


def deposited(peak):
    return lambda x, y: beam(peak)(x, y) + 0.7 * beam(peak)(x, y)**2


u_critical = doubling_threshold(deposited(1), deposited(2))
nonlinear_ratio = brentq(lambda f: f + 0.7 * f * f - u_critical, 0, 1)
assert abs(nonlinear_ratio - 0.5) < 1e-8

# Area doubled by a general fluence factor k
for k in (1.5, 3.0):
    assert abs(doubling_threshold(beam(1), beam(k)) - 1 / k) < 1e-9


# Threshold from a general area ratio R at doubled fluence
def ratio_from_areas(R):
    return 2.0**(-1 / (R - 1))


for t in (0.2, 0.45, 0.7):
    R = crater_area(beam(2), t) / crater_area(beam(1), t)
    assert abs(ratio_from_areas(R) - t) < 1e-9

# Profile shape matters
for n in (2.1, 4.0):
    found = doubling_threshold(super_gaussian(1, n), super_gaussian(2, n))
    assert abs(found - np.exp(-LN2 / (2**(n / 2) - 1))) < 1e-8
flat_ratio = found

# Lateral diffusion: w^2 -> w^2 + 8 D t, peak lowered by the same factor
Dt = 0.3 / 8
for r in (0.0, 0.5, 1.0, 1.5):
    smeared = quad(lambda s: np.exp(-2 * s * s - (r - s)**2 / (4 * Dt))
                   * i0e(r * s / (2 * Dt)) * s / (2 * Dt), 0, 6, limit=200)[0]
    assert abs(smeared - np.exp(-2 * r * r / 1.3) / 1.3) < 1e-7

# Worked example: femtosecond ablation of InP in vacuum
w = 20.0              # um
E1, E2 = 2.0, 4.0     # uJ
wavelength = 0.8      # um
TO_J_CM2 = 100.0      # uJ/um^2 to J/cm^2
F1 = 2 * E1 / (np.pi * w**2) * TO_J_CM2
F2 = 2 * E2 / (np.pi * w**2) * TO_J_CM2
energy_back = quad(lambda r: F1 / TO_J_CM2 * np.exp(-2 * r * r / w**2)
                   * 2 * np.pi * r, 0, 6 * w)[0]
assert abs(energy_back - E1) < 1e-7
Fth = F1 / 2
A1, A2, A4 = [np.pi * w**2 / 2 * np.log(F / Fth) for F in (F1, F2, 2 * F2)]
axis = np.linspace(-2 * w, 2 * w, 2001)
r_squared = axis[:, None]**2 + axis[None, :]**2
pixel = (axis[1] - axis[0])**2
counted = [np.count_nonzero(F * np.exp(-2 * r_squared / w**2) > Fth) * pixel
           for F in (F1, F2, 2 * F2)]
# tolerance: pixels cut by the rim
assert np.allclose(counted, [A1, A2, A4], rtol=1e-3)
assert abs(counted[2] / counted[0] - 3) < 4e-3


# Neglected effects: change of the true threshold relative to F1/2
def percent(ratio):
    return 100 * (ratio / 0.5 - 1)


incubation_S = 0.85
g = 2**(incubation_S - 1)
reused = doubling_threshold(beam(1), beam(2), high_factor=g)
assert abs(reused - g / 2) < 1e-9

shape_n = 2.1
shape = doubling_threshold(super_gaussian(1, shape_n),
                           super_gaussian(2, shape_n))

rim_um = 0.2
rim = doubling_threshold(beam(1), beam(2), rim_shift=rim_um / w)
first_order = 4 * np.sqrt(LN2) * (np.sqrt(2) - 1) * rim_um / w
assert abs(np.log(rim / 0.5) - first_order) < 3e-4  # second-order remainder

height_um = 100.0
rayleigh_um = np.pi * w**2 / wavelength
eps = (height_um / rayleigh_um)**2
w_second = np.sqrt(1 + eps)
defocus = doubling_threshold(beam(1), beam(2 / (1 + eps), w_second, w_second))
log_x = (1 + eps) * (LN2 - np.log(1 + eps)) / (1 - eps)
assert abs(defocus - np.exp(-log_x)) < 1e-9

energy_error = doubling_threshold(beam(1), beam(2 * 1.01))

CM2_S = 1e-4          # cm^2/s to um^2/ps
D_carrier, t_carrier = 10.0, 10.0      # cm^2/s, ps
D_lattice, t_lattice = 0.4, 1000.0     # cm^2/s, ps
spread_c = 8 * D_carrier * CM2_S * t_carrier / w**2
spread_l = 8 * D_lattice * CM2_S * t_lattice / w**2

print("SCALED TESTS (threshold / lower peak fluence)")
print(f"round Gaussian, root search: {main_ratio:.6f}")
print(f"elliptical Gaussian, axes 1 : 0.6: {ellipse_ratio:.6f}")
print(f"nonlinear local deposition: {nonlinear_ratio:.6f}")
print(f"flat-topped profile, n = 4: {flat_ratio:.4f}")
print("EXAMPLE: InP, femtosecond pulses, vacuum")
print(f"beam radius w: {w:.1f} um")
print(f"wavelength: {wavelength * 1000:.0f} nm")
print(f"pulse energies: {E1:.1f} and {E2:.1f} uJ")
print(f"lower peak fluence F1: {F1:.4f} J/cm^2")
print(f"higher peak fluence 2 F1: {F2:.4f} J/cm^2")
print(f"threshold Fth: {Fth:.4f} J/cm^2 = {Fth * 1000:.1f} mJ/cm^2")
print(f"crater area at F1: {A1:.1f} um^2")
print(f"crater area at 2 F1: {A2:.1f} um^2")
print(f"crater area at 4 F1: {A4:.1f} um^2")
print("pixel-counted areas: " + ", ".join(f"{a:.1f}" for a in counted)
      + " um^2")
print(f"crater diameter at F1: {2 * np.sqrt(A1 / np.pi):.2f} um")
print(f"crater diameter at 2 F1: {2 * np.sqrt(A2 / np.pi):.2f} um")
print("NEGLECTED EFFECTS (true threshold relative to F1/2)")
for R in (1.9, 2.1):
    print(f"area ratio {R:.1f} instead of 2: "
          f"{percent(ratio_from_areas(R)):+.1f} %")
print(f"rough incubation exponent S: {incubation_S:.2f}")
print(f"second shot on exposed site: {percent(reused):+.1f} %")
print(f"profile exponent n = {shape_n:.1f}: {percent(shape):+.1f} %")
print(f"rim read {rim_um:.1f} um too far out: {percent(rim):+.2f} %")
print(f"Rayleigh range: {rayleigh_um / 1000:.2f} mm")
print(f"second shot {height_um / 1000:.1f} mm out of focus: "
      f"{percent(defocus):+.2f} %")
print(f"energy ratio 2.02 instead of 2: {percent(energy_error):+.2f} %")
print(f"carriers, rough D = {D_carrier:.0f} cm^2/s, t = {t_carrier:.0f} ps: "
      f"{percent(0.5 / (1 + spread_c)):+.3f} %")
print(f"lattice heat, rough D = {D_lattice:.1f} cm^2/s, "
      f"t = {t_lattice:.0f} ps: {percent(0.5 / (1 + spread_l)):+.3f} %")
print("all tests passed")
```

Running it gives:

```
SCALED TESTS (threshold / lower peak fluence)
round Gaussian, root search: 0.500000
elliptical Gaussian, axes 1 : 0.6: 0.500000
nonlinear local deposition: 0.500000
flat-topped profile, n = 4: 0.7937
EXAMPLE: InP, femtosecond pulses, vacuum
beam radius w: 20.0 um
wavelength: 800 nm
pulse energies: 2.0 and 4.0 uJ
lower peak fluence F1: 0.3183 J/cm^2
higher peak fluence 2 F1: 0.6366 J/cm^2
threshold Fth: 0.1592 J/cm^2 = 159.2 mJ/cm^2
crater area at F1: 435.5 um^2
crater area at 2 F1: 871.0 um^2
crater area at 4 F1: 1306.6 um^2
pixel-counted areas: 435.6, 871.1, 1306.5 um^2
crater diameter at F1: 23.55 um
crater diameter at 2 F1: 33.30 um
NEGLECTED EFFECTS (true threshold relative to F1/2)
area ratio 1.9 instead of 2: -7.4 %
area ratio 2.1 instead of 2: +6.5 %
rough incubation exponent S: 0.85
second shot on exposed site: -9.9 %
profile exponent n = 2.1: +4.7 %
rim read 0.2 um too far out: +1.38 %
Rayleigh range: 1.57 mm
second shot 0.1 mm out of focus: -0.16 %
energy ratio 2.02 instead of 2: -0.99 %
carriers, rough D = 10 cm^2/s, t = 10 ps: -0.020 %
lattice heat, rough D = 0.4 cm^2/s, t = 1000 ps: -0.080 %
all tests passed
```
